# The Coulomb kernel as a sum of Gaussians

## Premises

We use Hartree atomic units and treat a length in bohr as a pure number, so that its logarithm is defined. A bounded, integrable density $\rho$ has the free-boundary potential

$$V(\mathbf x)=\int\frac{\rho(\mathbf x')}{|\mathbf x-\mathbf x'|}\,d^3x',\tag{1}$$

which solves $\nabla^2V=-4\pi\rho$ and vanishes at infinity. Given distances $0<a<b$ and a tolerance $0<\varepsilon<1$, we seek weights $w_k$ and inverse widths $t_k$ such that

$$K(r)=\sum_{k=0}^{M-1}w_k\,e^{-t_k^2r^2}\quad\text{obeys}\quad|rK(r)-1|\le\varepsilon\quad\text{for }a\le r\le b.\tag{2}$$

A Gaussian in $r$ is a product of Gaussians in the three Cartesian coordinates, so each term of $K$ will split the integral (1) into one-dimensional ones. At each **Predict** prompt, write down an answer before reading on.

## Step 1. Write the kernel as an integral

For $r>0$ the Gaussian integral gives

$$\frac1r=\frac{2}{\sqrt\pi}\int_0^\infty e^{-r^2t^2}\,dt.\tag{3}$$

Changing $r$ stretches the integrand along the $t$ axis.

> **Predict.** Which change of variable turns this stretch into a shift?

A logarithm turns products into sums. With $t=e^s$ and $dt=e^s\,ds$,

$$\frac1r=\frac{2}{\sqrt\pi}\int_{-\infty}^{\infty}\exp\!\left(s-r^2e^{2s}\right)ds.$$

Multiply by $r=e^{\ln r}$:

$$1=\int_{-\infty}^{\infty}g(s+\ln r)\,ds,\qquad g(u)=\frac{2}{\sqrt\pi}\exp\!\left(u-e^{2u}\right).\tag{4}$$

Every distance is now described by the same positive function $g$, shifted by $\ln r$.

## Step 2. Apply the trapezoid rule

Choose a step $h>0$ and a starting value $t_0>0$, and place nodes at $s_k=\ln t_0+kh$ for all integers $k$. The trapezoid rule on the whole line gives

$$K_\infty(r)=\sum_{k=-\infty}^{\infty}w_k\,e^{-t_k^2r^2},\qquad t_k=t_0e^{kh},\qquad w_k=\frac{2h}{\sqrt\pi}\,t_k.\tag{5}$$

> **Predict.** How does the relative error $rK_\infty(r)-1$ change when $r$ is multiplied by $e^h$?

It stays the same. With $u=\ln(rt_0)$,

$$rK_\infty(r)=h\sum_{k=-\infty}^{\infty}g(u+kh)\equiv F(u).$$

Multiplying $r$ by $e^h$ adds $h$ to $u$, which relabels the terms of the sum. Thus $F$ has period $h$, and a bound on $F-1$ over one period holds for all $r>0$.

## Step 3. Find the Fourier coefficients

The function $g$ decays at least exponentially in both directions, so the series for $F$ converges uniformly over a period and $F$ is continuous. Its Fourier coefficient at frequency $\omega_n=2\pi n/h$ may therefore be integrated term by term. Since $e^{-i\omega_nkh}=1$, the shifted intervals join into the whole line:

$$\frac1h\int_0^hF(u)\,e^{-i\omega_nu}\,du=\int_{-\infty}^{\infty}g(u)\,e^{-i\omega_nu}\,du\equiv\hat g(\omega_n).$$

> **Predict.** Substitute $v=e^{2u}$ in $\hat g$. Which special function appears?

We have $du=dv/(2v)$ and $e^{(1-i\omega)u}=v^{(1-i\omega)/2}$, which produces Euler's integral for the gamma function:

$$\hat g(\omega)=\frac1{\sqrt\pi}\int_0^\infty v^{(1-i\omega)/2-1}e^{-v}\,dv=\frac{1}{\sqrt\pi}\,\Gamma\!\left(\frac12-\frac{i\omega}{2}\right).$$

In particular $\hat g(0)=1$, in agreement with (4). For the modulus, take the reflection formula $\Gamma(z)\Gamma(1-z)=\pi/\sin\pi z$ at $z=\tfrac12+iy$ with $y$ real. The two gamma functions are complex conjugates and $\sin\pi z=\cosh\pi y$, so

$$\left|\Gamma\!\left(\tfrac12+iy\right)\right|^2=\frac{\pi}{\cosh\pi y},\qquad|\hat g(\omega)|=\frac1{\sqrt{\cosh(\pi\omega/2)}}.$$

These coefficients are absolutely summable, so the Fourier series converges to the continuous function $F$.

## Step 4. Read off the discretisation error

> **Predict.** What is the amplitude of the slowest oscillation of $F$? Remember that $n=1$ and $n=-1$ both contribute.

Because $g$ is real, the terms $n$ and $-n$ are complex conjugates and combine into a cosine of twice the modulus. With $\pi\omega_n/2=n\pi^2/h$,

$$rK_\infty(r)-1=\sum_{n=1}^{\infty}A_n\cos\!\left(\frac{2\pi n}{h}\ln(rt_0)+\varphi_n\right),\qquad A_n=\frac{2}{\sqrt{\cosh(n\pi^2/h)}},\tag{6}$$

where $\varphi_n=\arg\Gamma(\tfrac12-i\pi n/h)$. The distance enters the phases and leaves the amplitudes unchanged.

Put $q=e^{-\pi^2/(2h)}$. Then $\cosh(n\pi^2/h)=\tfrac12q^{-2n}(1+q^{4n})$, and

$$A_n=\frac{2\sqrt2\,q^n}{\sqrt{1+q^{4n}}}<2\sqrt2\,q^n.$$

Summing the geometric series gives, for all $r>0$,

$$|rK_\infty(r)-1|\le\frac{2\sqrt2\,q}{1-q}.\tag{7}$$

The first harmonic reaches $\pm A_1$ in each period, and the others together contribute at most $2\sqrt2\,q^2/(1-q)$. As $h\to0$, the largest relative error is therefore asymptotic to

$$A_1=\frac{2}{\sqrt{\cosh(\pi^2/h)}}\sim2\sqrt2\,e^{-\pi^2/(2h)}.$$

## Step 5. Cut off both ends

Keep the terms $k=0,\dots,M-1$ of (5) as the sum $K$. All discarded terms are positive, so

$$rK(r)=rK_\infty(r)-D_-(r)-D_+(r),$$

where $D_-\ge0$ collects the wide Gaussians with $k<0$ and $D_+\ge0$ the narrow ones with $k\ge M$, each multiplied by $r$.

> **Predict.** Which end of $[a,b]$ controls each loss?

**Wide Gaussians.** Replace each factor $e^{-t_k^2r^2}$ by its upper bound 1, sum the geometric series, and use $e^h-1>h$:

$$D_-(r)\le\frac{2rt_0}{\sqrt\pi}\,\frac{h}{e^h-1}\le\frac{2bt_0}{\sqrt\pi}\qquad(r\le b).\tag{8}$$

The largest distance controls this bound.

**Narrow Gaussians.** The derivative $g'(u)=(1-2e^{2u})\,g(u)$ shows that $g$ decreases for $e^u>1/\sqrt2$. Suppose that $at_{M-1}\ge1/\sqrt2$ and $r\ge a$. Each discarded term $h\,g(u+kh)$ is then smaller than the integral of $g$ over the step that precedes it. Adding these integrals and substituting $v=e^{u}$ gives

$$D_+(r)\le\frac2{\sqrt\pi}\int_{rt_{M-1}}^{\infty}e^{-v^2}dv=\operatorname{erfc}(rt_{M-1})\le e^{-a^2t_{M-1}^2}.\tag{9}$$

The last inequality uses $\operatorname{erfc}z\le e^{-z^2}$ for $z\ge0$, which follows on writing $v=z+p$ and noting that $(z+p)^2\ge z^2+p^2$ for $p\ge0$. The smallest distance controls this bound.

## Step 6. Count the terms

Allow $\varepsilon/3$ for each of (7), (8) and (9).

> **Predict.** Solve the three conditions. In how many places does $\ln(1/\varepsilon)$ enter the number of terms?

Condition (7) is met by $1/q=1+6\sqrt2/\varepsilon$, and the other two are solved directly:

$$h=\frac{\pi^2}{2\ln(1+6\sqrt2/\varepsilon)},\qquad t_0=\frac{\sqrt\pi\,\varepsilon}{6b},\qquad t_{M-1}\ge T\equiv\frac{\sqrt{\ln(3/\varepsilon)}}{a}.\tag{10}$$

Since $\varepsilon<1$, we have $aT>\sqrt{\ln3}>1/\sqrt2$, so the supposition behind (9) holds. The requirement $t_0e^{(M-1)h}\ge T$ is met by $M=1+\lceil h^{-1}\ln(T/t_0)\rceil$, where $\lceil\cdot\rceil$ rounds up to an integer. Written out,

$$M=1+\left\lceil\frac{2}{\pi^2}\ln\!\left(1+\frac{6\sqrt2}{\varepsilon}\right)\left[\ln\frac ba+\ln\frac{6}{\sqrt\pi\,\varepsilon}+\frac12\ln\ln\frac3\varepsilon\right]\right\rceil.\tag{11}$$

Equations (5), (10) and (11) construct a sum that satisfies (2). The tolerance enters through the density of nodes, through the wide end of the range, and as a double logarithm through the narrow end. As $\varepsilon\to0$, this sufficient number of terms behaves as

$$M\sim\frac{2}{\pi^2}\,\ln\frac1\varepsilon\left[\ln\frac ba+\ln\frac1\varepsilon\right].$$

## Step 7. Carry the bound over to the potential

Let $V_M$ be the potential (1) with $1/r$ replaced by $K(r)$.

> **Predict.** The sum $K$ is finite at $r=0$, where $1/r$ diverges. With what power of $a$ can the resulting error in $V$ be bounded?

For every $r>0$ we have $0<rK\le rK_\infty\le1+\varepsilon/3$, and hence $|K-1/r|\le1/r$. Split the integral into three regions of $r=|\mathbf x-\mathbf x'|$.

- For $r<a$, the error is at most $\rho_{\max}\int_0^a4\pi r\,dr=2\pi a^2\rho_{\max}$, where $\rho_{\max}$ is the supremum of $|\rho|$.
- For $a\le r\le b$, (2) gives $|K-1/r|\le\varepsilon/r$.
- For $r>b$, the kernel error is at most $1/b$. It multiplies $Q_b(\mathbf x)$, the integral of $|\rho|$ over points farther than $b$ from $\mathbf x$.

Together,

$$|V_M(\mathbf x)-V(\mathbf x)|\le\varepsilon\int\frac{|\rho(\mathbf x')|}{|\mathbf x-\mathbf x'|}\,d^3x'+2\pi a^2\rho_{\max}+\frac{Q_b(\mathbf x)}{b}.\tag{12}$$

The volume element makes the short-distance term quadratic in $a$. The last term vanishes if the density and the field point lie in a box whose diagonal is at most $b$.

## Step 8. Separate the convolution

Insert $r^2=(x-x')^2+(y-y')^2+(z-z')^2$ into each Gaussian. Since $\rho$ is integrable and the Gaussians are bounded, Fubini's theorem gives

$$V_M(\mathbf x)=\sum_{k=0}^{M-1}w_k\int dx'\,e^{-t_k^2(x-x')^2}\int dy'\,e^{-t_k^2(y-y')^2}\int dz'\,e^{-t_k^2(z-z')^2}\rho(\mathbf x').\tag{13}$$

Each term consists of three successive one-dimensional convolutions. The free boundary condition is carried by the kernel, to the accuracy (12).

Now take a product grid with $N$ cells per axis, of any widths, and a density that is constant in each cell and zero outside the grid. For a cell with edges $\xi_{j-1}$ and $\xi_j$ and a field point $x_i$, the one-dimensional integral is the matrix element

$$G^{(k)}_{ij}=\frac{\sqrt\pi}{2t_k}\Big[\operatorname{erf}\big(t_k(\xi_j-x_i)\big)-\operatorname{erf}\big(t_k(\xi_{j-1}-x_i)\big)\Big].$$

This holds for a Gaussian of any width, including one narrower than the cell.

> **Predict.** With one field point per cell, a direct sum over all pairs takes $N^6$ multiply-adds. How many does (13) take once the matrices are known?

One pass along one axis produces $N^3$ values, each a sum of $N$ products. With $w_k$ absorbed into one of the matrices, three passes for each of the $M$ terms take $3MN^4$ multiply-adds, fewer than the direct sum when $N^2>3M$. If the density is itself a product $f_1(x)f_2(y)f_3(z)$, each pass acts on a single vector, and $3MN^2$ multiply-adds deliver $V_M$ as a sum of $M$ products.

## Illustration: the core region of gold

Take the nuclear charge $Z$ = 79 and require the kernel down to $a$ = 1 × 10⁻⁶ bohr, with tolerance $\varepsilon$ = 1 × 10⁻⁸ and an assumed outer distance $b$ = 10 bohr.

Equation (10) gives $h$ = 0.240, $t_0$ = 2.95 × 10⁻¹⁰ bohr⁻¹ and $T$ = 4.42 × 10⁶ bohr⁻¹. The leading amplitude is $A_1$ = 3.33 × 10⁻⁹, and (11) gives $M$ = 157 Gaussians. The three-pass evaluation takes fewer multiply-adds than the direct sum from $N$ = 22 upward.

> **Predict.** How many terms would be saved by stopping at $a$ = 0.001 bohr?

Each decade of distance costs $\ln10/h$ = 9.59 terms before rounding. Equation (11) gives 128 terms for the shorter range, a saving of 29.

To test the potential, represent one core electron by an assumed model density, counted as positive and normalised to one:

$$\rho(\mathbf x)=\left(\frac\beta\pi\right)^{3/2}e^{-\beta r^2},\qquad\beta=\frac{\pi Z^2}{4}.$$

Here $r=|\mathbf x|$ is the distance from the nucleus, and $\beta$ = 4900 bohr⁻². The potentials below belong to this model.

The density is a product, so (13) needs one integral per axis and term. Completing the square,

$$\beta x'^2+t^2(x-x')^2=(\beta+t^2)\left(x'-\frac{t^2x}{\beta+t^2}\right)^2+\frac{\beta t^2x^2}{\beta+t^2},$$

shows that each axis contributes $\sqrt{\beta/(\beta+t^2)}\,\exp[-\beta t^2x^2/(\beta+t^2)]$. Multiplying the three factors,

$$V_M(r)=\sum_{k=0}^{M-1}w_k\left(\frac{\beta}{\beta+t_k^2}\right)^{3/2}\exp\!\left(-\frac{\beta t_k^2r^2}{\beta+t_k^2}\right).$$

The same convolution under the integral (3) gives the reference potential. The substitution $v=t\sqrt{\beta/(\beta+t^2)}$ has $dv=[\beta/(\beta+t^2)]^{3/2}dt$, so

$$V(r)=\frac2{\sqrt\pi}\int_0^{\sqrt\beta}e^{-v^2r^2}dv=\frac{\operatorname{erf}(\sqrt\beta\,r)}{r},\qquad V(0)=2\sqrt{\frac\beta\pi}=Z.$$

> **Predict.** How small must $a$ be for the second term of (12) to stay below the first at the nucleus?

The peak density is $\rho_{\max}=Z^3/8$, so the condition is $\pi a^2Z^3/4\le\varepsilon Z$. This gives $a\le(2/Z)\sqrt{\varepsilon/\pi}$ = 1.43 × 10⁻⁶ bohr, which our choice satisfies. The second term of (12) is then 3.87 × 10⁻⁷ hartree.

For the third term, note that $1\le e^{\beta(r'^2-L^2)/2}$ when $r'\ge L$. Integrating $\rho$ against this factor bounds the charge beyond radius $L$ by $2^{3/2}e^{-\beta L^2/2}$. For field points with $r\le1$ we may take $L=b-1$, which makes the exponent $\beta L^2/2$ = 1.99 × 10⁵. The third term therefore leaves the printed digits of the bound unchanged.

| $r$ (bohr) | $rK(r)-1$ | First harmonic of (6) | $V$ (hartree) | $V_M-V$ (hartree) | Bound (12) (hartree) |
|---|---|---|---|---|---|
| 1 × 10⁻⁶ | 5.1 × 10⁻¹¹ | 5.1 × 10⁻¹¹ | 79.00 | −5.5 × 10⁻⁹ | 1.2 × 10⁻⁶ |
| 1 × 10⁻⁴ | 3.1 × 10⁻⁹ | 3.1 × 10⁻⁹ | 79.00 | −5.5 × 10⁻⁹ | 1.2 × 10⁻⁶ |
| 0.01 | 2.4 × 10⁻⁹ | 2.4 × 10⁻⁹ | 67.79 | −3.5 × 10⁻⁹ | 1.1 × 10⁻⁶ |
| 1 | −1.5 × 10⁻⁹ | −1.2 × 10⁻⁹ | 1.000 | −1.5 × 10⁻⁹ | 4.0 × 10⁻⁷ |

In the first three rows the kernel error follows the first harmonic to within a hundredth of $A_1$. In the last row it lies below that harmonic by 2.9 × 10⁻¹⁰, matching the geometric sum in (8) for the discarded wide Gaussians, 2.9 × 10⁻¹⁰. At all four distances the kernel error is smaller than $\varepsilon$ in magnitude, and the 157 separable terms reproduce the model potential within the bound (12).